**Retained piezoresistive signal of a doped surface layer: numerical tests**

To first order in stress, a uniformly doped layer of depth $d$ in a bent cantilever of thickness $t$ keeps the fraction $1-d/t$ of the signal of a thin surface resistor. The program asserts symbolically that the stress field of an end-loaded beam satisfies force balance, free upper and lower faces, moment balance and, for a material whose compliance does not couple shear stress to normal strain, in-plane compatibility. It solves two-dimensional conduction in the stressed layer and asserts that the retained fraction agrees with $1-d/t$ within $10^{-4}$ at five depths. Further assertions cover the direct effect of the shear stress $\sigma_{xz}$ on the longitudinal resistivity for three crystal orientations, the second-order term $-a^2d^2/(3t^2)$ for a resistivity exactly linear in stress, where $a$ is the local fractional resistivity change at the surface, and the mean-depth rule for a graded profile. The beam stiffness, the junction depletion widths and the neutral plane of an oxide-coated beam are also checked numerically. For $d/t=0.3$ the output shows a surface signal of 1.224% reduced to 0.857%. A Gaussian doping profile with the same junction depth raises the retained fraction from 0.70 to about 0.85, the largest shift among the fractions computed for the example.

## Program and output

```python
"""
Result under test: in a bent cantilever of thickness t, a uniformly doped
surface layer of depth d keeps the fraction 1 - d/t of the surface
piezoresistive signal, to first order in stress.
x: distance from clamp; z: depth below the doped surface; F: tip force;
L, w: beam length and width; pi_l: longitudinal piezoresistive coefficient;
a = pi_l * surface stress: local fractional resistivity change at z = 0.
Example inputs are rough values typical of boron-doped silicon cantilevers.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---- Elastic field: balance, free faces, loads and compatibility ----
X, Z, T, LEN, WID, FORCE = sp.symbols("x z t L w F", positive=True)
EX, NU, SHEAR = sp.symbols("E nu G", positive=True)
s_xx = 6*FORCE*(LEN - X)/(WID*T**2)*(1 - 2*Z/T)
s_xz = 6*FORCE/(WID*T**2)*(Z - Z**2/T)
assert sp.simplify(sp.diff(s_xx, X) + sp.diff(s_xz, Z)) == 0
assert sp.diff(s_xz, X) == 0
assert s_xz.subs(Z, 0) == 0 and sp.simplify(s_xz.subs(Z, T)) == 0
assert sp.simplify(sp.integrate(sp.expand(s_xx), (Z, 0, T))) == 0
assert sp.simplify(WID*sp.integrate(sp.expand(s_xz), (Z, 0, T)) - FORCE) == 0
moment = WID*sp.integrate(sp.expand(s_xx*(T/2 - Z)), (Z, 0, T))
assert sp.simplify(moment - FORCE*(LEN - X)) == 0
compatibility = (sp.diff(s_xx/EX, Z, 2) + sp.diff(-NU*s_xx/EX, X, 2)
                 - sp.diff(s_xz/SHEAR, X, Z))
assert sp.simplify(compatibility) == 0

# ---- Shear stress and longitudinal resistivity in a cubic crystal ----
def shear_response(x_axis, z_axis):
    """Longitudinal resistivity change per unit xz shear, arbitrary p's."""
    p11, p12, p44 = 0.7, -0.2, 1.9
    ex = np.array(x_axis, float)/np.linalg.norm(x_axis)
    ez = np.array(z_axis, float)/np.linalg.norm(z_axis)
    stress = np.outer(ex, ez) + np.outer(ez, ex)
    change = p44*stress
    for i in range(3):
        change[i, i] = p11*stress[i, i] + p12*(np.trace(stress) - stress[i, i])
    return ex @ change @ ex

assert abs(shear_response([1, 1, 0], [0, 0, 1])) < 1e-12
assert abs(shear_response([1, 2, 0], [0, 0, 1])) < 1e-12
assert abs(shear_response([1, 1, -2], [1, 1, 1])) > 0.1

# ---- Example inputs (SI inside the program) ----
t, d, L, w = 1e-6, 0.3e-6, 100e-6, 20e-6
resistor_length, resistor_width = 40e-6, 5e-6
young, pi_l, deflection = 170e9, 6e-10, 1e-6
bridge_voltage, temperature = 1.0, 300.0

# ---- Two-dimensional conduction in the stressed layer ----
def layer_resistance(depth, a_root, nx=40, nz=12):
    dx, dz = resistor_length/nx, depth/nz
    xc = (np.arange(nx) + 0.5)*dx
    zc = (np.arange(nz) + 0.5)*dz
    rho = 1 + a_root*(1 - xc[:, None]/L)*(1 - 2*zc[None, :]/t)
    index = np.arange(nx*nz).reshape(nx, nz)
    gx = 2*dz/(dx*(rho[1:] + rho[:-1]))
    gz = 2*dx/(dz*(rho[:, 1:] + rho[:, :-1]))
    first = np.r_[index[:-1].ravel(), index[:, :-1].ravel()]
    second = np.r_[index[1:].ravel(), index[:, 1:].ravel()]
    g = np.r_[gx.ravel(), gz.ravel()]
    left, right = 2*dz/(dx*rho[0]), 2*dz/(dx*rho[-1])
    rows = np.r_[first, second, first, second, index[0], index[-1]]
    cols = np.r_[first, second, second, first, index[0], index[-1]]
    vals = np.r_[g, g, -g, -g, left, right]
    matrix = coo_matrix((vals, (rows, cols)), shape=(nx*nz, nx*nz)).tocsc()
    source = np.zeros(nx*nz)
    source[index[0]] = left
    voltage = spsolve(matrix, source)
    return 1/np.sum(left*(1 - voltage[index[0]]))

def linear_signal(depth, nz=12, a_test=0.005):
    plus = layer_resistance(depth, a_test, nz=nz)
    minus = layer_resistance(depth, -a_test, nz=nz)
    zero = layer_resistance(depth, 0.0, nz=nz)
    return (plus - minus)/(2*a_test*zero)

length_factor = 1 - resistor_length/(2*L)
surface_response = linear_signal(1e-5*t, nz=1)
assert abs(surface_response - length_factor) < 1e-4
depth_ratios = [0.1, 0.3, 0.5, 0.8, 1.0]
solved_fractions = [linear_signal(r*t)/surface_response for r in depth_ratios]
for ratio, solved in zip(depth_ratios, solved_fractions):
    assert abs(solved - (1 - ratio)) < 1e-4

# ---- Parallel slices: second-order term and general doping profile ----
def slice_signal(a_value, profile=lambda z: 1.0):
    """Resistance change of depth slices in parallel; depth in units of t."""
    end = d/t
    base = quad(profile, 0, end, epsabs=1e-13, epsrel=1e-12)[0]
    loaded = quad(lambda z: profile(z)/(1 + a_value*(1 - 2*z)), 0, end,
                  epsabs=1e-13, epsrel=1e-12)[0]
    return base/loaded - 1

a_test = 0.01
even_part = (slice_signal(a_test) + slice_signal(-a_test))/2
assert abs(even_part/(-a_test**2*(d/t)**2/3) - 1) < 2e-3

acceptors, donors = 1e24, 1e22          # per cubic metre
def graded(z):
    return acceptors*(donors/acceptors)**((z*t/d)**2)/donors - 1

mean_depth = (quad(lambda z: z*graded(z), 0, d/t)[0]
              / quad(graded, 0, d/t)[0])
graded_fraction = 1 - 2*mean_depth
graded_direct = (slice_signal(1e-3, graded) - slice_signal(-1e-3, graded))/2e-3
assert abs(graded_direct - graded_fraction) < 1e-5

# ---- Force and signal; stiffness checked by integrating the curvature ----
stiffness = young*w*t**3/(4*L**3)
force = stiffness*deflection
inertia = quad(lambda z: w*(z - t/2)**2, 0, t, epsabs=0)[0]
# Scaled position s = x/L; displacement in units of the tip deflection.
curvature_scale = force*L**3/(young*inertia*deflection)
shape = solve_ivp(lambda s, y: [y[1], curvature_scale*(1 - s)],
                  (0, 1), [0, 0], rtol=1e-9, atol=1e-11)
assert abs(shape.y[0, -1] - 1) < 1e-6
root_stress = 6*force*L/(w*t**2)
a_root = pi_l*root_stress
surface_signal = a_root*length_factor
fraction = 1 - d/t
layer_signal = surface_signal*fraction
full_solution = layer_resistance(d, a_root)/layer_resistance(d, 0.0) - 1
assert abs(full_solution/layer_signal - 1) < 2e-3
bridge_output = bridge_voltage*layer_signal/4
R_test = 1 + layer_signal
exact_bridge = bridge_voltage*(R_test/(1 + R_test) - 0.5)
assert abs(exact_bridge/bridge_output - 1) < 0.01
second_order = -a_root**2*(d/t)**2/3

# ---- Junction depletion, 1 V reverse bias; rough silicon parameters ----
q, kB = const.e, const.k
permittivity, intrinsic = 11.7*const.epsilon_0, 1e16
reverse_bias = 1.0
built_in = kB*temperature/q*np.log(acceptors*donors/intrinsic**2)
junction_drop = built_in + reverse_bias
depletion = np.sqrt(2*permittivity*junction_drop/q*(1/acceptors + 1/donors))
p_side = depletion*donors/(acceptors + donors)
n_side = depletion - p_side
peak_field = q*donors*n_side/permittivity
grid = np.linspace(-p_side, n_side, 200001)
charge = np.where(grid < 0, -q*acceptors, q*donors)
field = cumulative_trapezoid(charge, grid, initial=0)/permittivity
assert abs(field[-1])/peak_field < 2e-3
assert abs(abs(np.trapezoid(field, grid) if hasattr(np, "trapezoid")
               else np.trapz(field, grid))/junction_drop - 1) < 2e-3
assert n_side < t - d
depleted_fraction = 1 - (d - p_side)/t

# ---- Oxide coating shifts the neutral plane ----
oxide, oxide_young = 50e-9, 70e9
neutral = (young*t**2 - oxide_young*oxide**2)/(2*(young*t + oxide_young*oxide))
def axial_force(zn):
    """Scaled axial force; depth in units of t."""
    silicon = quad(lambda z: zn - z, 0, 1)[0]
    coating = quad(lambda z: zn - z, -oxide/t, 0)[0]
    return silicon + oxide_young/young*coating

assert abs(brentq(axial_force, 0.1, 0.9) - neutral/t) < 1e-9
coated_fraction = 1 - d/(2*neutral)

# ---- Signal-size corrections ----
nu_width, nu_depth = 0.06, 0.36
strain = root_stress/young
geometry = (1 + strain)/((1 - nu_width*strain)*(1 - nu_depth*strain)) - 1
geometry_share = geometry/a_root
pi_t = -pi_l
clamp_share = pi_t*nu_width*root_stress/a_root
valence_states = 2*(2*np.pi*const.m_e*kB*temperature/const.h**2)**1.5
def fermi(order, eta):
    return float(mp.re(-mp.polylog(order, -mp.exp(eta))))

eta = brentq(lambda e: fermi(1.5, e) - acceptors/valence_states, -10, 0)
degeneracy_change = fermi(0.5, eta)/fermi(1.5, eta) - 1
warming_change = temperature/(temperature + 10) - 1
mobility, conductivity_heat = 0.015, 100.0
resistance = resistor_length/(q*acceptors*mobility*resistor_width*d)
power = (bridge_voltage/2)**2/resistance
# Heat made beyond x must flow to the clamp through the section at x.
self_heating = (power*resistor_length/(conductivity_heat*w*t)
                * quad(lambda s: 1 - s, 0, 1)[0])

# ---- Printed record ----
print("INPUTS (rough, boron-doped silicon regime)")
print(f"thickness t = {t*1e6:.1f} um; layer depth d = {d*1e6:.1f} um")
print(f"beam length = {L*1e6:.0f} um; beam width = {w*1e6:.0f} um")
print(f"resistor length = {resistor_length*1e6:.0f} um")
print(f"resistor width = {resistor_width*1e6:.0f} um")
print(f"Young modulus = {young/1e9:.0f} GPa")
print(f"piezoresistive coefficient = {pi_l*1e9:.2f} 1/GPa")
print(f"tip deflection = {deflection*1e6:.1f} um")
print(f"bridge voltage = {bridge_voltage:.1f} V; T = {temperature:.0f} K")
print(f"acceptors = {acceptors/1e6:.0e}, donors = {donors/1e6:.0e} cm^-3")
print("RETAINED FRACTION: conduction solver | 1 - d/t")
for ratio, solved in zip(depth_ratios, solved_fractions):
    print(f"d/t = {ratio:.1f}: {abs(solved):.4f} | {1 - ratio:.4f}")
print("EXAMPLE")
print(f"spring constant = {stiffness:.3f} N/m")
print(f"tip force = {force*1e6:.3f} uN")
print(f"surface stress at clamp = {root_stress/1e6:.2f} MPa")
print(f"local surface change at clamp a = {a_root*100:.3f} %")
print(f"length-average factor = {length_factor:.3f}")
print(f"thin surface resistor dR/R = {surface_signal*100:.3f} %")
print(f"retained fraction = {fraction:.3f}")
print(f"layer resistor dR/R = {layer_signal*100:.4f} %")
print(f"full conduction solution dR/R = {full_solution*100:.4f} %")
print(f"quarter-bridge output (linear) = {bridge_output*1e3:.3f} mV")
print(f"quarter-bridge output (full) = {exact_bridge*1e3:.3f} mV")
print(f"second-order term at clamp = {second_order*1e6:.2f} ppm of R")
print("NEGLECTED: effect on retained fraction")
print(f"depletion into layer = {p_side*1e9:.2f} nm")
print(f"depletion into substrate = {n_side*1e9:.0f} nm")
print(f"fraction with depletion = {depleted_fraction:.4f}")
print(f"graded profile mean depth = {mean_depth*t*1e9:.1f} nm")
print(f"fraction with graded profile = {graded_fraction:.3f}")
print(f"oxide: {oxide*1e9:.0f} nm, modulus {oxide_young/1e9:.0f} GPa")
print(f"neutral-plane depth with oxide = {neutral*1e9:.1f} nm")
print(f"fraction with oxide = {coated_fraction:.4f}")
print(f"clamp zone t / resistor length = {t/resistor_length*100:.1f} %")
print("NEGLECTED: effect on signal size")
print(f"geometric strain = {geometry_share*100:+.2f} %")
print(f"transverse stress, at clamp = {clamp_share*100:+.1f} %")
print(f"carrier degeneracy, one-band model = {degeneracy_change*100:+.2f} %")
print(f"10 K warming, coefficient as 1/T = {warming_change*100:+.2f} %")
print(f"resistance = {resistance/1e3:.1f} kohm; power = {power*1e6:.1f} uW")
print(f"self-heating at resistor end = {self_heating:.2f} K")
print(f"peak junction field at {reverse_bias:.0f} V = {peak_field/1e8:.3f} MV/cm")
print("PASS")
```

Output:

```
INPUTS (rough, boron-doped silicon regime)
thickness t = 1.0 um; layer depth d = 0.3 um
beam length = 100 um; beam width = 20 um
resistor length = 40 um
resistor width = 5 um
Young modulus = 170 GPa
piezoresistive coefficient = 0.60 1/GPa
tip deflection = 1.0 um
bridge voltage = 1.0 V; T = 300 K
acceptors = 1e+18, donors = 1e+16 cm^-3
RETAINED FRACTION: conduction solver | 1 - d/t
d/t = 0.1: 0.9000 | 0.9000
d/t = 0.3: 0.7000 | 0.7000
d/t = 0.5: 0.5000 | 0.5000
d/t = 0.8: 0.2000 | 0.2000
d/t = 1.0: 0.0000 | 0.0000
EXAMPLE
spring constant = 0.850 N/m
tip force = 0.850 uN
surface stress at clamp = 25.50 MPa
local surface change at clamp a = 1.530 %
length-average factor = 0.800
thin surface resistor dR/R = 1.224 %
retained fraction = 0.700
layer resistor dR/R = 0.8568 %
full conduction solution dR/R = 0.8563 %
quarter-bridge output (linear) = 2.142 mV
quarter-bridge output (full) = 2.133 mV
second-order term at clamp = -7.02 ppm of R
NEGLECTED: effect on retained fraction
depletion into layer = 4.84 nm
depletion into substrate = 484 nm
fraction with depletion = 0.7048
graded profile mean depth = 76.5 nm
fraction with graded profile = 0.847
oxide: 50 nm, modulus 70 GPa
neutral-plane depth with oxide = 489.4 nm
fraction with oxide = 0.6935
clamp zone t / resistor length = 2.5 %
NEGLECTED: effect on signal size
geometric strain = +1.39 %
transverse stress, at clamp = -6.0 %
carrier degeneracy, one-band model = -1.39 %
10 K warming, coefficient as 1/T = -3.23 %
resistance = 11.1 kohm; power = 22.5 uW
self-heating at resistor end = 0.23 K
peak junction field at 1 V = 0.075 MV/cm
PASS
```
